**Mean resistance of a rough wire: an asymptotic series for a conditional mean**

For relative width u = w/w0 with Gaussian standard deviation s = sigma/w0, the sums S_N = 1 + s² + 3s⁴ + … (N terms) approximate the mean of R/R0 over wires that stay above a cutoff c, although the untruncated average of 1/u diverges. The program asserts an explicit error bound for several roughnesses, cutoffs and orders against quadrature of the pointwise truncated mean, which drops only the widths below c rather than whole wires, and asserts that the error approaches the first omitted term at small s. It also asserts the logarithmic growth of the pointwise integral as the cutoff is lowered and its coefficient p(0), the density of u at zero. Simulated Gaussian profiles test the mean, the wire-to-wire scatter, the level-crossing rate and the screening of whole wires. A two-dimensional potential solution tests the bounds on current spreading. For a 16 nm copper line with s = 0.1, the output gives S_3 = 1.0103 with an error of at most 3.8 × 10⁻⁵, while p(0) is 7.7 × 10⁻²². At s = 0.3 the pointwise truncated mean changes from 1.096 to 1.157 when the cutoff is lowered from 0.3 to 0.001, and screening whole wires gives a different mean, so the series alone no longer suffices. Width-dependent resistivity is the largest neglected effect sized if all the excess resistivity is tied to the width: a local model then raises the total roughness shift to about 42 ohm. This is only a rough estimate, since the electron mean free path in bulk copper at room temperature exceeds both the width and the correlation length.

## Numerical verification

```python
"""Mean resistance of a wire with Gaussian width roughness.

Result under test: the mean of R/R0 over wires whose relative width u = w/w0
stays above a cutoff c is approximated by the partial sums
S_N = sum_{n<N} (2n-1)!! s^(2n), s = sigma/w0, within an explicit error bound,
although the average of 1/u over the untruncated Gaussian diverges.
Symbols: e = u - 1, p = density of u, q = rejected fraction of wires,
xi = correlation length in the width correlation exp(-(x/xi)^2).
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.integrate import quad
from scipy.special import gamma, gammaincc
from scipy.stats import norm, pearson3


def density(u, s):
    return norm.pdf((u - 1) / s) / s


def kept_integral(s, c, power=1):
    """Integral of p(u)/u^power from c to infinity, logarithmic grid below 1/2."""
    low = quad(lambda t: density(np.exp(t), s) * np.exp((1 - power) * t),
               np.log(c), np.log(0.5), epsabs=1e-13, epsrel=1e-11, limit=400)[0]
    high = quad(lambda u: density(u, s) / u**power, 0.5, 1 + 12 * s,
                points=[1.0], epsabs=1e-13, epsrel=1e-12, limit=400)[0]
    return low + high


def kept_mean(s, c, power=1):
    return kept_integral(s, c, power) / norm.sf((c - 1) / s)


def terms(s, count):
    factors = [1.0] + [(2 * n - 1) * s**2 for n in range(1, count)]
    return np.cumprod(factors)


def partial_sum(s, N):
    return terms(s, N).sum()


def error_bound(s, c, N, q):
    m = 2 * N - 1
    tau = s**m * 2**(m / 2) * gamma(N) / np.sqrt(np.pi) * gammaincc(N, 0.5 / s**2)
    remainder = 2 * terms(s, N + 1)[N] + density(0.5, s) * np.log(0.5 / c)
    return (q * partial_sum(s, N) + 2 * N * (q + tau) + remainder) / (1 - q)


def crossing_rate(level, xi):
    """Downcrossings per length of a level that many standard deviations away."""
    return np.sqrt(2) / (2 * np.pi * xi) * np.exp(-level**2 / 2)


def rejected_bound(s, c, length, xi):
    level = (1 - c) / s
    return norm.cdf(-level) + length * crossing_rate(level, xi)


def channel(period, width_amp, centre_amp):
    """Two-dimensional resistance of one period of a wavy strip (mean width 1),
    from minimising the dissipation over potentials; also both simple bounds."""
    k, nx = 2 * np.pi / period, 64
    node, weight = leggauss(10)
    X, E = np.meshgrid(np.arange(nx) * period / nx, node / 2, indexing="ij")
    W = 1 + width_amp * np.cos(k * X)
    dW = -width_amp * k * np.sin(k * X)
    dC = centre_amp * k * np.cos(k * X)
    shift = (dC + E * dW) / W
    scale = np.sqrt(period / nx * weight[None, :] / 2 * W)
    columns = []
    for m in range(9):
        co, si = np.cos(m * k * X), np.sin(m * k * X)
        for f, df in ((co, -m * k * si), (si, m * k * co)):
            for j in range(6):
                leg = Legendre.basis(j)(2 * E)
                dleg = 2 * Legendre.basis(j).deriv()(2 * E)
                gx = scale * (df * leg - shift * f * dleg)
                gy = scale * f * dleg / W
                columns.append(np.concatenate([gx.ravel(), gy.ravel()]))
    A = np.array(columns).T
    target = np.concatenate([-(scale / period).ravel(), np.zeros(X.size)])
    coef = np.linalg.lstsq(A, target, rcond=None)[0]
    resistance = 1 / np.sum((A @ coef - target)**2)
    w, dw, dc = W[:, 0], dW[:, 0], dC[:, 0]
    lower = period * np.mean(1 / w)
    upper = period * np.mean((1 + dc**2 + dw**2 / 12) / w)
    return resistance, lower, upper


# Error bound against quadrature, over roughness, cutoff and order
for s_test in (0.05, 0.1, 0.2, 0.3):
    for c_test in (0.3, 0.01, 1e-6):
        q_test = norm.cdf((c_test - 1) / s_test)
        for N in (1, 2, 3, 4):
            gap = abs(kept_mean(s_test, c_test) - partial_sum(s_test, N))
            assert gap <= error_bound(s_test, c_test, N, q_test)

# The error tends to the first omitted term for small roughness
for N in (1, 2, 3):
    ratio = (kept_mean(0.03, 0.3) - partial_sum(0.03, N)) / terms(0.03, N + 1)[N]
    assert abs(ratio - 1) < 10 * 0.03**2

# Logarithmic divergence and its coefficient
growth = kept_integral(0.3, 1e-8) - kept_integral(0.3, 1e-4)
p0_test = np.exp(-0.5 / 0.3**2) / (0.3 * np.sqrt(2 * np.pi))
assert abs(growth / (p0_test * np.log(1e4)) - 1) < 1e-3

# Sum before the smallest term, against the pointwise mean with a small cutoff
t20 = terms(0.2, 60)
best20 = int(np.argmin(t20))
best_error = abs(kept_mean(0.2, 0.01) - t20[:best20].sum())
assert best_error < 3 * t20[best20]

# Example inputs: rough typical values for a narrow copper line
w0, sigma, thick, length, xi = 16.0, 1.6, 32.0, 1.0e4, 25.0   # nm
rho, rho_bulk, w_min = 8.0, 1.7, 4.8                          # uohm cm, uohm cm, nm
s, c = sigma / w0, w_min / w0
R0 = rho * 10 * length / (w0 * thick)     # 1 uohm cm = 10 ohm nm
t10 = terms(s, 120)
best10 = int(np.argmin(t10))
assert abs(t10[best10] / (np.sqrt(2) * np.exp(-0.5 / s**2)) - 1) < 0.01
p0 = density(0.0, s)
q_example = rejected_bound(s, c, length, xi)
bound3 = error_bound(s, c, 3, q_example)

# Simulated wires: periodic Gaussian process of unit variance
rng = np.random.default_rng(7)
dx, n_wires = 5.0, 3000
n_points = int(round(length / dx))
distance = np.minimum(np.arange(n_points), n_points - np.arange(n_points)) * dx
spectrum = np.clip(np.fft.rfft(np.exp(-(distance / xi)**2)).real, 0, None)
field = np.fft.irfft(np.fft.rfft(rng.standard_normal((n_wires, n_points)), axis=1)
                     * np.sqrt(spectrum), n=n_points, axis=1)
wire_R = np.mean(1 / (1 + s * field), axis=1)
sim_mean, sim_std = wire_R.mean(), wire_R.std(ddof=1)
sim_err = sim_std / np.sqrt(n_wires)
assert abs(sim_mean - partial_sum(s, 3)) < 5 * sim_err + bound3
scatter = s * np.sqrt(np.sqrt(np.pi) * xi / length)
assert abs(sim_std / scatter - 1) < 0.08      # next order in s is about 4 percent
down = np.count_nonzero((field[:, :-1] >= -2) & (field[:, 1:] < -2))
sim_rate = down / (n_wires * (n_points - 1) * dx)
assert abs(sim_rate / crossing_rate(2.0, xi) - 1) < 0.05   # grid misses short dips
slope_var = np.mean(np.diff(field, axis=1)**2) / dx**2
assert abs(slope_var / (2 / xi**2) - 1) < 0.03             # finite step lowers it 2 percent

# Screening of whole short wires at larger roughness
pieces = 1 + 0.2 * field.reshape(-1, 20)
keep = pieces.min(axis=1) >= 0.3
q_sim, q_limit = 1 - keep.mean(), rejected_bound(0.2, 0.3, 20 * dx, xi)
assert 0.75 * q_limit < q_sim < q_limit + 4 * np.sqrt(q_limit / len(keep))
sim_kept = np.mean(1 / pieces[keep])
assert abs(sim_kept - partial_sum(0.2, 3)) < error_bound(0.2, 0.3, 3, q_limit)

# Where the choice of cutoff matters
table = [(v, partial_sum(v, 3), kept_mean(v, 0.3), kept_mean(v, 0.001))
         for v in (0.05, 0.1, 0.2, 0.3)]
assert abs(table[1][3] - table[1][2]) < 1e-9
assert abs(table[3][3] - table[3][2]) > 0.25 * 0.3**2

# Neglected: resistivity rising as the wire narrows, rho = rho_bulk (1 + A/w)
a = rho / rho_bulk - 1
factor = (1 + 3 * a) / (1 + a)


def size_effect_mean(s_value):
    return (kept_mean(s_value, c) + a * kept_mean(s_value, c, 2)) / (1 + a)


assert abs((size_effect_mean(0.02) - 1) / 0.02**2 / factor - 1) < 0.01
size_shift = size_effect_mean(s) - 1

# Neglected: current spreading, bounded by the slopes of width and centre line
R2d, low2d, up2d = channel(40.0, 0.2, 0.2)
assert 0.95 < (R2d - low2d) / (up2d - low2d) < 1.0 + 1e-6
R2s, low2s, up2s = channel(7.0, 0.1, 0.05)
share = (R2s - low2s) / (up2s - low2s)
assert 0 < share < 1
width_slope2 = 2 * sigma**2 / xi**2
centre_slope2 = width_slope2 / 4          # independent edges of equal roughness
spreading = (centre_slope2 + width_slope2 / 12) * partial_sum(s, 3)

# Neglected: skewness, checked on a skewed width distribution
skew = 3 * s
shape = pearson3(skew, loc=1, scale=s)
skew_mean = quad(lambda u: shape.pdf(u) / u, 1 - 2 * s / skew + 1e-9, 1 + 14 * s,
                 points=[1.0], epsabs=1e-12, limit=400)[0]
assert abs(skew_mean - 1 - s**2) < 5e-5

# Neglected: temperature, with a rough phonon slope for copper
rho_slope, delta_T = 0.007, 10.0          # uohm cm per K, K
thermal = rho_slope * delta_T / rho

print(f"mean width {w0:.1f} nm, sigma {sigma:.1f} nm, s = {s:.3f}")
print(f"thickness {thick:.1f} nm, length {length/1000:.1f} um")
print(f"correlation length {xi:.1f} nm, resistivity {rho:.1f} uohm cm")
print(f"screening width {w_min:.1f} nm, c = {c:.2f}")
print(f"smooth-wire resistance R0 = {R0:.1f} ohm")
print(f"s^2 term: {t10[1]:.6f} of R0 = {R0*t10[1]:.3f} ohm")
print(f"3 s^4 term: {t10[2]:.6f} of R0 = {R0*t10[2]:.3f} ohm")
print(f"15 s^6 term: {t10[3]:.6f} of R0 = {R0*t10[3]:.4f} ohm")
print(f"three-term sum S_3 = {partial_sum(s,3):.6f}, R = {R0*partial_sum(s,3):.2f} ohm")
print(f"pointwise truncated mean by quadrature = {kept_mean(s,c):.8f}")
print(f"upper bound on rejected fraction q = {q_example:.2e}")
print(f"error bound for S_3 = {bound3:.2e} of R0 = {R0*bound3:.3f} ohm")
print(f"density of u at zero p(0) = {p0:.2e}")
print(f"ln(1/c) at which p(0) ln(1/c) equals s^2: {s**2/p0:.2e}")
print(f"probability of negative width at a point = {norm.cdf(-1/s):.2e}")
print(f"smallest series term: n = {best10}, size {t10[best10]:.2e}")
print(f"s = 0.2, c = 0.01: smallest term n = {best20}, size {t20[best20]:.2e}")
print(f"s = 0.2, c = 0.01: error of sum before that term (pointwise mean) = {best_error:.2e}")
print("s, S_3, pointwise truncated mean for c = 0.3 and for c = 0.001:")
for row in table:
    print(f"  {row[0]:.2f}  {row[1]:.6f}  {row[2]:.6f}  {row[3]:.6f}")
print(f"simulated wires: {n_wires}, mean R/R0 = {sim_mean:.5f} +- {sim_err:.5f}")
print(f"wire-to-wire scatter: simulated {sim_std:.5f}, formula {scatter:.5f} of R0")
print(f"wire-to-wire scatter by formula = {R0*scatter:.2f} ohm")
print(f"bulk resistivity used for size effect = {rho_bulk:.1f} uohm cm")
print(f"size effect: A/w0 = {a:.2f}, s^2 coefficient = {factor:.2f}")
print(f"size effect: total roughness shift = {size_shift:.5f} of R0")
print(f"size effect: total roughness shift = {R0*size_shift:.1f} ohm")
print(f"current spreading: at most {spreading:.5f} of R0 = {R0*spreading:.2f} ohm")
print(f"share of spreading bound reached, wave of 7 widths = {share:.3f}")
print(f"skewness that cancels the 3 s^4 term = {skew:.2f}")
print(f"mean R/R0 at that skewness = {skew_mean:.6f}")
print(f"resistivity slope used = {rho_slope:.3f} uohm cm/K")
print(f"{delta_T:.0f} K warming: {thermal:.5f} of R0 = {R0*thermal:.1f} ohm")
print("all tests passed")
```

Printed output:

```
mean width 16.0 nm, sigma 1.6 nm, s = 0.100
thickness 32.0 nm, length 10.0 um
correlation length 25.0 nm, resistivity 8.0 uohm cm
screening width 4.8 nm, c = 0.30
smooth-wire resistance R0 = 1562.5 ohm
s^2 term: 0.010000 of R0 = 15.625 ohm
3 s^4 term: 0.000300 of R0 = 0.469 ohm
15 s^6 term: 0.000015 of R0 = 0.0234 ohm
three-term sum S_3 = 1.010300, R = 1578.59 ohm
pointwise truncated mean by quadrature = 1.01031616
upper bound on rejected fraction q = 2.06e-09
error bound for S_3 = 3.76e-05 of R0 = 0.059 ohm
density of u at zero p(0) = 7.69e-22
ln(1/c) at which p(0) ln(1/c) equals s^2: 1.30e+19
probability of negative width at a point = 7.62e-24
smallest series term: n = 50, size 2.73e-22
s = 0.2, c = 0.01: smallest term n = 12, size 5.31e-06
s = 0.2, c = 0.01: error of sum before that term (pointwise mean) = 7.84e-06
s, S_3, pointwise truncated mean for c = 0.3 and for c = 0.001:
  0.05  1.002519  1.002519  1.002519
  0.10  1.010300  1.010316  1.010316
  0.20  1.044800  1.045480  1.046252
  0.30  1.114300  1.095840  1.156588
simulated wires: 3000, mean R/R0 = 1.01039 +- 0.00012
wire-to-wire scatter: simulated 0.00683, formula 0.00666 of R0
wire-to-wire scatter by formula = 10.40 ohm
bulk resistivity used for size effect = 1.7 uohm cm
size effect: A/w0 = 3.71, s^2 coefficient = 2.57
size effect: total roughness shift = 0.02709 of R0
size effect: total roughness shift = 42.3 ohm
current spreading: at most 0.00276 of R0 = 4.31 ohm
share of spreading bound reached, wave of 7 widths = 0.950
skewness that cancels the 3 s^4 term = 0.30
mean R/R0 at that skewness = 1.009999
resistivity slope used = 0.007 uohm cm/K
10 K warming: 0.00875 of R0 = 13.7 ohm
all tests passed
```
